**Four-site hole levels around a tetrahedral acceptor**

For hole site energy \(e\) and signed hole hopping \(t\), the program tests the singlet level \(e+3t\) and the triplet level \(e-t\), separated by \(4|t|\). It asserts the levels and their order by numerical diagonalization for both signs of \(t\), and asserts that reversing orbital signs leaves the spectrum unchanged. A three-electron Fock-space calculation confirms that hole and electron hopping have opposite signs. Three-dimensional quadrature with Gaussian p orbitals confirms \(t_e=-\tfrac23V_\sigma+\tfrac13V_\pi\), where \(t_e\) is the electron hopping and \(V_\sigma\), \(V_\pi\) are the direct oxygen–oxygen matrix elements. Further assertions cover the first-order splitting caused by one inequivalent oxygen and the energy \(-t-7W/12\) for weak lattice relaxation at \(t>0\) and \(e=0\), where \(W\) is the relaxation energy of a hole on one oxygen. For the rough model parameters, the output shows \(t=0.100\) eV, a triplet ground level and a gap of 0.400 eV on the rigid lattice. With \(W=0.80\) eV and only one orbital per oxygen, the hole settles 99% on one oxygen, and the first vertical excitation within this four-orbital model is 1.497 eV.

## Numerical verification

```python
"""
Result under test: one hole on four equivalent oxygens of a tetrahedron,
with site energy e and signed hole hopping t, has a singlet at e + 3t and a
triplet at e - t. The gap is 4|t|; the singlet is lowest for t < 0 and the
triplet for t > 0.
Electron hopping is t_e = -t. For outward p orbitals on the oxygens,
t_e = -(2/3) V_sigma + (1/3) V_pi (direct oxygen-oxygen hopping).
W is the lattice relaxation energy of a hole held on one oxygen.
All energies are in eV.
"""
import itertools
import numpy as np
from scipy import constants

corners = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]], float)
outward = corners / np.sqrt(3)
pairs = list(itertools.combinations(range(4), 2))
rng = np.random.default_rng(7)


def hole_matrix(site_energy, hopping):
    """Matrix written entry by entry from its definition."""
    matrix = np.zeros((4, 4))
    for i in range(4):
        for j in range(4):
            matrix[i, j] = site_energy if i == j else hopping
    return matrix


# Levels, degeneracy and order for both signs of the hopping
for e, t in [(0.3, 0.17), (0.3, -0.17), (-1.2, 0.8), (2.0, -0.05)]:
    levels, states = np.linalg.eigh(hole_matrix(e, t))
    single = 0 if t < 0 else 3
    triple = [k for k in range(4) if k != single]
    assert abs(levels[single] - (e + 3 * t)) < 1e-12
    assert np.allclose(levels[triple], e - t, atol=1e-12)
    assert np.allclose(np.abs(states[:, single]), 0.5, atol=1e-12)
    # The coordinate vectors span the numerically found triplet
    xyz = corners / 2
    projector = states[:, triple] @ states[:, triple].T
    assert np.allclose(xyz.T @ xyz, np.eye(3))
    assert np.allclose(projector @ xyz, xyz, atol=1e-12)

# Reversing orbital signs never changes the spectrum or reverses t
reference = hole_matrix(0, 0.2)
for signs in itertools.product([1, -1], repeat=4):
    flipped = np.diag(signs) @ reference @ np.diag(signs)
    assert np.allclose(np.linalg.eigvalsh(flipped),
                       np.linalg.eigvalsh(reference))
    assert np.isclose(flipped[0, 1] * flipped[1, 2] * flipped[2, 0], 0.2**3)
    assert not np.allclose(flipped, hole_matrix(0, -0.2))

# Hole sign from three electrons in four orbitals, in full Fock space
lower = np.array([[0., 1.], [0., 0.]])
parity = np.diag([1., -1.])
annihilate = []
for mode in range(4):
    operator = np.eye(1)
    for k in range(4):
        factor = parity if k < mode else lower if k == mode else np.eye(2)
        operator = np.kron(operator, factor)
    annihilate.append(operator)
electron_site, electron_hop = 0.4, -0.13
electron_matrix = hole_matrix(electron_site, electron_hop)
many_body = sum(electron_matrix[i, j] * annihilate[i].T @ annihilate[j]
                for i in range(4) for j in range(4))
number = np.diag(sum(a.T @ a for a in annihilate))
sector = np.where(np.isclose(number, 3))[0]
three_electron = np.linalg.eigvalsh(many_body[np.ix_(sector, sector)])
hole_levels = np.linalg.eigvalsh(hole_matrix(-electron_site, -electron_hop))
assert np.allclose(three_electron, 4 * electron_site + hole_levels)

# Angular formula and signs: quadrature with Gaussian p orbitals in two
# attractive wells centred on the pair of oxygens
axis = np.linspace(-7, 7, 71)
points = np.array(np.meshgrid(axis, axis, axis, indexing="ij")).reshape(3, -1)
volume = (axis[1] - axis[0])**3
for i, j in pairs:
    ri = points - corners[i][:, None]
    rj = points - corners[j][:, None]
    gi = np.exp(-0.5 * np.sum(ri**2, axis=0))
    gj = np.exp(-0.5 * np.sum(rj**2, axis=0))
    weight = -(gi + gj) * gi * gj * volume

    def element(direction_i, direction_j):
        return np.sum(weight * (direction_i @ ri) * (direction_j @ rj))

    along = corners[j] - corners[i]
    along /= np.linalg.norm(along)
    across = np.cross(along, outward[i])
    across /= np.linalg.norm(across)
    sigma, pi_part = element(along, along), element(across, across)
    radial = element(outward[i], outward[j])
    assert sigma > 0 and pi_part < 0 and radial < 0
    assert abs(radial - (-2 * sigma / 3 + pi_part / 3)) < 1e-9 * abs(sigma)

# Worked example: rough model values
v_sigma, v_pi = 0.135, -0.030
t_electron = -2 * v_sigma / 3 + v_pi / 3
t_hole = -t_electron
levels = np.linalg.eigvalsh(hole_matrix(0, t_hole))
reversed_levels = np.linalg.eigvalsh(hole_matrix(0, -t_hole))
gap = levels[3] - levels[0]
assert np.isclose(gap, 4 * abs(t_hole))
temperature = 300.0
kT = constants.k * temperature / constants.e
boltzmann = np.exp(-(levels - levels[0]) / kT)
singlet_population = boltzmann[3] / boltzmann.sum()


def offset_levels(offset):
    return np.linalg.eigvalsh(hole_matrix(0, t_hole)
                              + np.diag([offset, 0, 0, 0]))


# One inequivalent oxygen: first-order splitting, then the example's value
small = 1e-4
small_levels = offset_levels(small)
assert abs(small_levels[2] - small_levels[0] - 0.75 * small) < 1e-8
axial_offset = 0.03
axial_levels = offset_levels(axial_offset)
axial_split = axial_levels[2] - axial_levels[0]

# Random site energies of an amorphous host
disorder = 0.10
samples = 20000
random_matrices = np.tile(hole_matrix(0, t_hole), (samples, 1, 1))
random_matrices[:, range(4), range(4)] += rng.normal(0, disorder, (samples, 4))
random_levels = np.linalg.eigvalsh(random_matrices)
triplet_spread = np.mean(random_levels[:, 2] - random_levels[:, 0])
disordered_gap = np.mean(random_levels[:, 3] - random_levels[:, :3].mean(axis=1))

# All twelve p orbitals, tangential ones costing extra hole energy
tangential_cost = 0.50
full = np.zeros((12, 12))
for i in range(4):
    block = slice(3 * i, 3 * i + 3)
    full[block, block] = tangential_cost * (
        np.eye(3) - np.outer(outward[i], outward[i]))
for i, j in pairs:
    u = corners[j] - corners[i]
    u /= np.linalg.norm(u)
    uu = np.outer(u, u)
    coupling = -(v_sigma * uu + v_pi * (np.eye(3) - uu))
    full[3*i:3*i+3, 3*j:3*j+3] = coupling
    full[3*j:3*j+3, 3*i:3*i+3] = coupling.T
symmetric = outward.reshape(-1) / 2
assert np.allclose(full @ symmetric, 3 * t_hole * symmetric, atol=1e-12)
full_levels, full_states = np.linalg.eigh(full)
assert np.allclose(full_levels[:3], full_levels[0], atol=1e-10)
assert full_levels[3] - full_levels[2] > 1e-3
full_gap = 3 * t_hole - full_levels[0]
assert full_levels[0] < -t_hole
radial_weight = np.mean([
    sum((outward[i] @ full_states[3*i:3*i+3, k])**2 for i in range(4))
    for k in range(3)])
assert radial_weight > 0.5


def relax(hopping, relaxation):
    """Lowest adiabatic energy found from localized and random starts."""
    starts = [np.array([1., 0, 0, 0])] + list(rng.dirichlet(np.ones(4), 20))
    best = None
    for distortion in starts:
        for _ in range(400):
            matrix = (hole_matrix(0, hopping)
                      - 2 * relaxation * np.diag(distortion))
            energies, vectors = np.linalg.eigh(matrix)
            total = energies[0] + relaxation * np.sum(distortion**2)
            population = vectors[:, 0]**2
            change = np.max(np.abs(population - distortion))
            if best is None or total < best[0]:
                best = (total, population.max(), energies[1] - energies[0])
            distortion = population
            if change < 1e-12:
                break
    return best


weak = 1e-4
weak_energy = relax(t_hole, weak)[0]
assert abs(weak_energy - (-t_hole - 7 * weak / 12)) < 3e-7
assert weak_energy < -t_hole - weak / 4 - 1e-5
W = 0.80
relaxed, largest_population, vertical = relax(t_hole, W)
symmetric_energy = -t_hole - W / 4
relaxed_rev, population_rev, vertical_rev = relax(-t_hole, W)
symmetric_rev = -3 * t_hole - W / 4
assert relaxed < symmetric_energy and relaxed_rev < symmetric_rev
assert largest_population > 0.9 and population_rev > 0.9

print("ROUGH MODEL INPUTS")
print(f"V_sigma = {v_sigma:.3f} eV")
print(f"V_pi = {v_pi:.3f} eV")
print(f"temperature = {temperature:.0f} K, kT = {kT:.5f} eV")
print("RIGID SYMMETRIC TETRAHEDRON, site energy e = 0")
print(f"electron hopping t_e = {t_electron:.3f} eV")
print(f"hole hopping t = {t_hole:.3f} eV")
print("hole levels =", " ".join(f"{x:.3f}" for x in levels), "eV")
print(f"singlet-triplet gap = {gap:.3f} eV")
print(f"singlet population, all from Boltzmann = {singlet_population:.2e}")
print("levels with t reversed =",
      " ".join(f"{x:.3f}" for x in reversed_levels), "eV")
print("NEGLECTED: ONE INEQUIVALENT OXYGEN")
print(f"axial site offset = {axial_offset:.3f} eV")
print(f"first-order triplet splitting = {0.75 * axial_offset:.4f} eV")
print(f"triplet splitting, diagonalized = {axial_split:.4f} eV")
print("NEGLECTED: AMORPHOUS SITE DISORDER")
print(f"site-energy standard deviation = {disorder:.2f} eV")
print(f"mean spread of lowest three levels = {triplet_spread:.2f} eV")
print(f"mean top level minus mean of lower three = {disordered_gap:.2f} eV")
print("NEGLECTED: TANGENTIAL p ORBITALS")
print(f"extra hole energy of tangential orbital = {tangential_cost:.2f} eV")
print(f"lowest triplet, twelve orbitals = {full_levels[0]:.3f} eV")
print(f"radial weight of that triplet = {radial_weight:.3f}")
print(f"gap to radial singlet, twelve orbitals = {full_gap:.3f} eV")
print("NEGLECTED: LATTICE RELAXATION")
print(f"one-oxygen relaxation energy W = {W:.2f} eV")
print(f"symmetric relaxed energy, t > 0 = {symmetric_energy:.3f} eV")
print(f"lowest relaxed energy, t > 0 = {relaxed:.3f} eV")
print(f"largest oxygen population, t > 0 = {largest_population:.3f}")
print(f"first vertical excitation, t > 0 = {vertical:.3f} eV")
print(f"symmetric relaxed energy, t reversed = {symmetric_rev:.3f} eV")
print(f"lowest relaxed energy, t reversed = {relaxed_rev:.3f} eV")
print(f"largest oxygen population, t reversed = {population_rev:.3f}")
print(f"first vertical excitation, t reversed = {vertical_rev:.3f} eV")
print("checks complete")
```

Output:

```
ROUGH MODEL INPUTS
V_sigma = 0.135 eV
V_pi = -0.030 eV
temperature = 300 K, kT = 0.02585 eV
RIGID SYMMETRIC TETRAHEDRON, site energy e = 0
electron hopping t_e = -0.100 eV
hole hopping t = 0.100 eV
hole levels = -0.100 -0.100 -0.100 0.300 eV
singlet-triplet gap = 0.400 eV
singlet population, all from Boltzmann = 6.36e-08
levels with t reversed = -0.300 0.100 0.100 0.100 eV
NEGLECTED: ONE INEQUIVALENT OXYGEN
axial site offset = 0.030 eV
first-order triplet splitting = 0.0225 eV
triplet splitting, diagonalized = 0.0221 eV
NEGLECTED: AMORPHOUS SITE DISORDER
site-energy standard deviation = 0.10 eV
mean spread of lowest three levels = 0.15 eV
mean top level minus mean of lower three = 0.42 eV
NEGLECTED: TANGENTIAL p ORBITALS
extra hole energy of tangential orbital = 0.50 eV
lowest triplet, twelve orbitals = -0.114 eV
radial weight of that triplet = 0.980
gap to radial singlet, twelve orbitals = 0.414 eV
NEGLECTED: LATTICE RELAXATION
one-oxygen relaxation energy W = 0.80 eV
symmetric relaxed energy, t > 0 = -0.300 eV
lowest relaxed energy, t > 0 = -0.817 eV
largest oxygen population, t > 0 = 0.991
first vertical excitation, t > 0 = 1.497 eV
symmetric relaxed energy, t reversed = -0.500 eV
lowest relaxed energy, t reversed = -0.821 eV
largest oxygen population, t reversed = 0.985
first vertical excitation, t reversed = 1.411 eV
checks complete
```
